# Where a massive Dirac band becomes ten percent heavier

## Problem

Near a valley of a two-dimensional semiconductor, take the isotropic two-band Hamiltonian

$$H=v(k_x\sigma_x+k_y\sigma_y)+D\sigma_z ,\qquad D=\frac{G}{2}>0 ,$$

where $\sigma_x,\sigma_y,\sigma_z$ are the Pauli matrices, $v>0$ is a constant velocity and $G=1.66$ eV is the gap. The algebra uses atomic units, $\hbar=m_e=1$, so the wave number $k$, counted from the valley point, is also the momentum. Energy $E$ is counted from midgap, and $\varepsilon=E-D$ is the energy above the conduction-band edge.

At what $\varepsilon$ has momentum divided by group velocity risen ten percent above its value at the edge?

## A tempting solution

Squaring $H$ gives the bands. The squares of the three terms add up to $v^2k_x^2+v^2k_y^2+D^2$, and the cross terms vanish because different Pauli matrices anticommute. Hence $H^2=(D^2+v^2k^2)\,\mathbb 1$. Since $H$ has zero trace, its two eigenvalues have opposite signs, and the conduction band is

$$E=\sqrt{D^2+v^2k^2}.$$

Effective mass is the inverse of band curvature, so one differentiates twice. From $E^2=D^2+v^2k^2$ follows $2E\,dE/dk=2v^2k$, or $dE/dk=v^2k/E$. Then

$$\frac{d^2E}{dk^2}=\frac{v^2}{E}-\frac{v^2k}{E^2}\frac{dE}{dk}
=\frac{v^2}{E}-\frac{v^4k^2}{E^3}
=\frac{v^2(E^2-v^2k^2)}{E^3}=\frac{v^2D^2}{E^3}.$$

The mass is $E^3/(v^2D^2)$, and its edge value, at $E=D$, is $D/v^2$. The ratio is $(E/D)^3$. Setting it to 1.1 gives

$$\varepsilon=D\left(1.1^{1/3}-1\right)=0.0268\ \text{eV}.$$

## Where it goes wrong

Every line of algebra above is correct, but it answers another question. Write $u=dE/dk$ for the group velocity. The problem asks for $k/u$; the solution used $dk/du$. The first compares the whole momentum with the whole velocity, the second a small change of one with a small change of the other.

The two agree over a range of $k$ if $du/dk=u/k$ there, which integrates to $u=ck$ with constant $c$: a parabolic band. The Dirac band is parabolic only near its edge, so the two masses share the edge value $D/v^2$ and then separate.

Both belong to the same inverse-mass tensor. For an isotropic band $\partial E/\partial k_i=u\,k_i/k$, and a second derivative gives

$$\frac{\partial^2E}{\partial k_i\partial k_j}
=\frac{du}{dk}\,\frac{k_ik_j}{k^2}
+\frac{u}{k}\left(\delta_{ij}-\frac{k_ik_j}{k^2}\right).$$

The curvature mass $dk/du$ governs a change of speed along the motion. The ratio $k/u$ governs a force across the motion, which turns the velocity without changing its size.

## Right solution

With $u=v^2k/E$ from the first derivative,

$$M=\frac{k}{u}=\frac{k\,E}{v^2k}=\frac{E}{v^2}.$$

As $k\to0$, $E\to D$ and $M(0)=D/v^2$. Therefore

$$\frac{M}{M(0)}=\frac{E}{D}=1+\frac{\varepsilon}{D}=1+\frac{2\varepsilon}{G}.$$

The velocity has cancelled. For a fractional rise $r$ the condition is $\varepsilon=rD=rG/2$, and with $r=0.1$

$$\varepsilon=\frac{G}{20}=\frac{1.66\ \text{eV}}{20}=0.083\ \text{eV}=83\ \text{meV}.$$

The ratio grows steadily with $\varepsilon$, so the excess is larger than ten percent at all higher energies of this model. At the 0.0268 eV of the first attempt, $M$ has risen by only $0.0268/0.830$, or 3.2 percent.

The result was tested by diagonalizing $H$ and differentiating the band numerically, for $\hbar v=2.5$, 3.5 and 5.0 eV Å and directions of 0, 0.7 and 2.0 rad. All nine thresholds agreed with $G/20$ to within $2\times10^{-5}$ eV.

## What the ratio means

A magnetic field $B$ normal to the layer turns the momentum at the rate $|d\mathbf k/dt|=uB$, with the force written in SI form and unit charge. The momentum runs round a circle of length $2\pi k$, so the angular frequency is

$$\omega=2\pi\,\frac{uB}{2\pi k}=\frac{B}{M}.$$

Thus $M$ is the cyclotron mass. The area enclosed by the orbit confirms it: $A=\pi k^2=\pi(E^2-D^2)/v^2$, so $(1/2\pi)\,dA/dE=E/v^2=M$.

Two limits show how the mass grows. For $vk\ll D$, expanding the root gives $M/M(0)\approx1+v^2k^2/(2D^2)$. For $vk\gg D$, $E\approx vk$ and $M\approx k/v$: the velocity has saturated at $v$, and additional momentum appears entirely as additional mass.

## Numbers for a layer like MoS2

Rough values in the regime of monolayer MoS2 are $\hbar v=3.5$ eV Å and a lattice constant of 3.2 Å. With $\hbar$ restored, $M(0)=\hbar^2D/(\hbar v)^2=0.516\,m_e$, which becomes $0.568\,m_e$ at the threshold. The wave number there follows from $v^2k^2=E^2-D^2$ with $E=1.1D$:

$$k=\frac{D\sqrt{1.1^2-1}}{\hbar v}
=\frac{0.830\times\sqrt{0.21}}{3.5}\ \text{Å}^{-1}=0.1087\ \text{Å}^{-1}.$$

At this $k$ the edge parabola $k^2/[2M(0)]$ gives $0.21D/2=0.0872$ eV, five percent above the true 0.083 eV. A parabola can therefore describe the energy better than it describes the mass.

**Filling the band.** At zero temperature, with two spins and two valleys equally filled, the density that brings the Fermi level to the threshold is

$$n=\frac{4\pi k^2}{(2\pi)^2}=\frac{k^2}{\pi}=3.76\times10^{13}\ \text{cm}^{-2}.$$

If a single gate induces all of this charge, and no field leaves the other side of the layer, Gauss's law requires an insulator field $en/(\epsilon_0\epsilon_r)$. For SiO2 with $\epsilon_r=3.9$ this is 17.4 MV/cm, above a rough breakdown field of 10 MV/cm. For HfO2 with $\epsilon_r=18$ it is 3.8 MV/cm, practically at a rough breakdown field of 4 MV/cm. Under these conditions a single SiO2 gate cannot fill the band to the threshold, and an HfO2 gate would have no safety margin.

**Heating the carriers.** Let $T$ stand for the thermal energy, 0.0259 eV at 300 K. Since $k\,dk=E\,dE/v^2$, the density of states is proportional to $D+\varepsilon$. For dilute carriers with Boltzmann weights, the share above $\varepsilon_0$ is

$$\frac{\int_{\varepsilon_0}^{\infty}(D+\varepsilon)e^{-\varepsilon/T}d\varepsilon}
{\int_0^\infty(D+\varepsilon)e^{-\varepsilon/T}d\varepsilon}
=e^{-\varepsilon_0/T}\,\frac{D+\varepsilon_0+T}{D+T},$$

which is 4.4 percent for $\varepsilon_0=0.083$ eV. The mean mass needs the mean energy:

$$\frac{\langle M\rangle}{M(0)}=1+\frac{\langle\varepsilon\rangle}{D}
=1+\frac{1}{D}\,\frac{DT^2+2T^3}{DT+T^2}
=1+\frac{T}{D}\,\frac{D+2T}{D+T}=1.032 .$$

In this model, then, $k/u$ averaged over dilute electrons at room temperature lies three percent above its edge value. The response of the whole gas to a uniform field is weighted differently. It averages the inverse-mass tensor over directions, $\tfrac12\left(v^2/E+v^2D^2/E^3\right)\approx(v^2/D)(1-2\varepsilon/D)$, so the Drude mass rises by about $2T/D$, or six percent, and the mass read from the centre of the cyclotron line rises by about as much.

## How far other bands move the answer

The free-electron kinetic energy and the coupling to remote bands add quadratic terms to $H$. Take the simplest one, $\alpha k^2$ added equally to both bands, and write $\alpha=s\,v^2/(2D)$, so that $s$ measures it against the Dirac inverse mass. Let $E_D=\sqrt{D^2+v^2k^2}$ be the Dirac part of the energy. Then $u=v^2k/E_D+2\alpha k$, and

$$\frac1M=\frac uk=\frac{v^2}{D}\left(\frac{D}{E_D}+s\right),\qquad
\frac1{M(0)}=\frac{v^2}{D}(1+s).$$

Here $M(0)$ is the edge mass with the extra term included. Requiring $M/M(0)=1+r$ gives

$$\frac{D}{E_D}=\frac{1+s}{1+r}-s=\frac{1-rs}{1+r},\qquad
E_D=\frac{(1+r)D}{1-rs}.$$

The energy above the edge includes the quadratic term, with $k^2=(E_D^2-D^2)/v^2$:

$$\varepsilon=E_D-D+\frac{s(E_D^2-D^2)}{2D}.$$

For $s=0.1$ and $r=0.1$, $E_D=1.1\times0.830/0.99=0.922$ eV. The Dirac part contributes 0.092 eV and the quadratic part 0.010 eV, giving 0.102 eV in total. For $s=-0.1$ the threshold falls to 0.066 eV. Holes have energy $E_D-\alpha k^2$, which is the same problem with $s$ reversed; a single small term therefore gives electrons and holes clearly different thresholds.

The bare free-electron term has $\alpha=1/2$, hence $s=D/v^2=0.516$. Alone it would raise the threshold to 0.207 eV. Within this one-term extension, the distance of the threshold from 0.083 eV thus depends on how far remote bands offset the free-electron term. Remote bands can also add quadratic terms of opposite sign in the two bands, which are left out here and move the threshold as well.

## The model beside a real layer

A gap of 1.66 eV is of the size found for monolayer MoS2 in semilocal density-functional calculations; the quasiparticle gap is larger. With a rough 2.4 eV, the same formula gives 0.120 eV. A valence spin splitting of roughly 0.15 eV, placed symmetrically about the original valence edge, makes the gaps of the two spins 1.585 and 1.735 eV, with thresholds of 0.079 and 0.087 eV.

The crystal also breaks the isotropy assumed here. As an illustration, and not as a band structure of MoS2, consider a honeycomb lattice with nearest-neighbour hopping of 1.263 eV and a staggered site energy, which has the same gap and the same $v$, the slope of the coupling at the valley point. At $\varepsilon=G/20$ the largest $k$ on its energy contour exceeds the smallest by 11 percent. Its cyclotron mass, an average over the orbit, reaches the ten percent mark at 0.062 eV; more than half of this shift remains, at 0.071 eV, when the squared coupling is averaged over direction. On a warped contour momentum over group velocity is no longer a single number: it reaches the mark between about 0.02 and 0.28 eV, depending on direction. The gap and $v$ are held fixed, so this shift comes from the way the lattice coupling departs from $vk$ away from the valley point.

Two further effects concern the carriers more than the mass. If a side valley lies 0.2 eV above the edge, a rough assumption, it is still 4.5 thermal energies above the threshold at 300 K; a much lower one would take up carriers before the threshold was reached. An in-plane field $F$ can drive tunnelling between the bands. At zero transverse momentum the decay constant in the gap is $\sqrt{D^2-(eFx)^2}/v$, and the tunnelling exponent is twice its integral between the turning points $x=\pm D/(eF)$. With $y=eFx$ the integral becomes the area $\pi D^2/2$ of a semicircle of radius $D$, divided by $v\,eF$, so

$$2\int\frac{\sqrt{D^2-(eFx)^2}}{v}\,dx=\frac{\pi D^2}{v\,eF}.$$

At 0.5 MV/cm this exponent is 124, so tunnelling is negligible in a uniform field of that size.

The value of 83 meV therefore belongs to the stated two-band Hamiltonian with a 1.66 eV gap. The estimates above indicate how sensitive it is, without being a calculation for a particular layer: they shift it by about 4 meV from spin splitting, by roughly 20 meV for the orbit-averaged cyclotron mass in the honeycomb example (far more along single directions) or from a quadratic term with $s=\pm0.1$, and by nearly 40 meV from the larger gap. The bare free-electron term, if nothing offset it, would add about 120 meV. The numerical output below lists the values used.

## Numbers as computed

```
Gap (input): 1.66 eV
Half gap D: 0.830 eV
hbar v (rough input): 3.50 eV angstrom
Lattice constant (rough input): 3.20 angstrom
Temperature (input): 300 K
Thermal energy kT: 0.0259 eV
Edge mass: 0.516 electron masses
Mass at threshold: 0.568 electron masses
Threshold, formula gap/20: 0.0830 eV = 83 meV
Threshold, numerical search: 0.0830 eV
Wave number at threshold: 0.1087 1/angstrom
Edge parabola at that wave number: 0.0872 eV
Threshold of curvature mass: 0.0268 eV
Density filled to threshold, T=0: 3.76e+13 cm^-2
Thermal share above threshold: 4.4 percent
Thermal mean mass / edge mass: 1.0321
Threshold, quadratic share +0.1: 0.1020 eV
Threshold, quadratic share -0.1: 0.0662 eV
Share of bare free-electron term: 0.516
Threshold with that bare term: 0.207 eV
Honeycomb hopping: 1.263 eV
Threshold, honeycomb cyclotron mass: 0.0622 eV
Honeycomb k max/min at gap/20: 1.109
Valence spin splitting (rough input): 0.15 eV
Threshold, spin with smaller gap: 0.0793 eV
Threshold, spin with larger gap: 0.0868 eV
Quasiparticle gap (rough input): 2.4 eV
Threshold for that gap: 0.120 eV
Side valley above edge (rough input): 0.2 eV
Side valley minus threshold, over kT: 4.5
SiO2 relative permittivity (rough input): 3.9
SiO2 field for that density: 17.4 MV/cm
SiO2 breakdown field (rough input): 10 MV/cm
HfO2 relative permittivity (rough input): 18.0
HfO2 field for that density: 3.8 MV/cm
HfO2 breakdown field (rough input): 4 MV/cm
In-plane field (input): 0.5 MV/cm
Interband tunnelling exponent: 124
```
